# Relativistic contraction of the 1s orbital from the Dirac equation: test program

```python
# Result under test: Dirac 1s state of one electron and a fixed point nucleus Ze.
#   a = Z*alpha, gamma = sqrt(1-a^2), a0 = Bohr radius, P = r g, Q = r f,
#   psi = (g chi, i f sigma.rhat chi), E = gamma m c^2, P,Q ~ r^gamma exp(-Z r/a0),
#   <r> = (2 gamma+1) a0/(2Z), <1/r> = Z/(gamma a0), peak of P^2+Q^2 at gamma a0/Z.
# The naive mass-increase estimate scales lengths by gamma; the true fractional
# contraction of <r> is (2/3)(1-gamma).
# Shooting variables: rho = Z r/a0, t = ln rho, Q = a q, E = m c^2 (1 + w a^2).
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq, minimize_scalar

alpha = C.fine_structure
a0 = C.physical_constants['Bohr radius'][0]
mc2 = C.m_e * C.c**2
assert abs(C.e**2 / (4*np.pi*C.epsilon_0*C.hbar*C.c) / alpha - 1) < 1e-8
assert abs(C.hbar / (C.m_e*C.c*alpha) / a0 - 1) < 1e-8
Z0 = 80
a80 = Z0 * alpha

# ---- full 4x4 Cartesian Dirac operator, hbar = m = c = 1 ----
x, y, z = sp.symbols('x y z', real=True)
s, A = sp.symbols('s A', positive=True)
r = sp.sqrt(x**2 + y**2 + z**2)
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
       sp.Matrix([[1, 0], [0, -1]])]
O2 = sp.zeros(2, 2)
alf = [sp.Matrix(sp.BlockMatrix([[O2, m], [m, O2]])) for m in sig]
beta = sp.diag(1, 1, -1, -1)
sig_r = (sig[0]*x + sig[1]*y + sig[2]*z) / r

def spinor(g, f, chi):
    return sp.Matrix.vstack(g.subs(s, r)*chi, sp.I*f.subs(s, r)*sig_r*chi)

def dirac(psi):
    out = beta*psi - A/r*psi
    for m, v in zip(alf, (x, y, z)):
        out += -sp.I*m*psi.diff(v)
    return out

def numeric(expr):
    fn = sp.lambdify((x, y, z, A), expr, 'numpy')
    return lambda p: np.array(fn(p[0], p[1], p[2], a80), dtype=complex).ravel()

points = np.random.default_rng(1).uniform(-2, 2, (6, 3))
gam = sp.sqrt(1 - A**2)
chis = [sp.Matrix([1, 0]), sp.Matrix([0, 1]), sp.Matrix([3, 4*sp.I])/5]
for chi in chis:
    G, F = (1 + s)*sp.exp(-s**2/3), s*sp.exp(-s)      # generic trial functions
    lhs = numeric(dirac(spinor(G, F, chi)))
    rhs = numeric(spinor(F.diff(s) + 2*F/s + (1 - A/s)*G,
                         -G.diff(s) + (-1 - A/s)*F, chi))
    psi_gen = numeric(spinor(G, F, chi))
    dens = numeric(sp.Matrix([(G**2 + F**2).subs(s, r)]))
    residual = {}
    for name, power in (('true', gam), ('wrong', sp.Integer(1))):
        g1 = s**(power - 1)*sp.exp(-A*s)
        psi = spinor(g1, A/(1 + gam)*g1, chi)
        res, val = numeric(dirac(psi) - gam*psi), numeric(psi)
        residual[name] = [np.linalg.norm(res(p))/np.linalg.norm(val(p)) for p in points]
    for p in points:
        assert np.linalg.norm(lhs(p) - rhs(p)) < 1e-12
        assert abs(np.vdot(psi_gen(p), psi_gen(p)).real - dens(p)[0].real) < 1e-12
    assert max(residual['true']) < 1e-12
    assert min(residual['wrong']) > 1e-2

# ---- shooting solution of the radial equations, arbitrary boundary data ----
T0, TM, T1 = np.log(1e-12), np.log(2.0), np.log(40.0)

def rhs_ode(t, u, w, a, Rn):
    rho = np.exp(t)
    pot = 1.0 if rho >= Rn else rho*(3 - (rho/Rn)**2)/(2*Rn)   # rho*|V|, scaled
    return [u[0] - ((2 + w*a*a)*rho + a*a*pot)*u[1], -u[1] + (w*rho + pot)*u[0]]

def shoot(w, a, Rn, rtol=1e-11, dense=False):
    kw = dict(args=(w, a, Rn), method='DOP853', rtol=rtol, atol=1e-13,
              dense_output=dense)
    return (solve_ivp(rhs_ode, (T0, TM), [1.0, 1.0], **kw),
            solve_ivp(rhs_ode, (T1, TM), [1.0, 1.0], **kw))

def mismatch(w, a, Rn, rtol=1e-11):
    o, i = shoot(w, a, Rn, rtol)
    uo, ui = o.y[:, -1], i.y[:, -1]
    return (uo[0]*ui[1] - uo[1]*ui[0]) / (np.hypot(*uo)*np.hypot(*ui))

def solve_state(a, Rn=0.0):
    w = brentq(mismatch, -0.8, -0.3, args=(a, Rn), xtol=1e-13)
    o, i = shoot(w, a, Rn, dense=True)
    scale = o.y[0, -1] / i.y[0, -1]
    to, ti = np.linspace(T0, TM, 8001), np.linspace(TM, T1, 4001)
    parts = [(to, o.sol(to)), (ti, scale*i.sol(ti))]
    def integral(cp, cq, k):
        return sum(simpson((cp*u[0]**2 + cq*u[1]**2)*np.exp((k + 1)*t), x=t)
                   for t, u in parts)
    def slope(rho):
        u = o.sol(np.log(rho))
        d = rhs_ode(np.log(rho), u, w, a, Rn)
        return (u[0]*d[0] + a*a*u[1]*d[1]) / (u[0]**2 + a*a*u[1]**2)
    norm = integral(1, a*a, 0)
    u1 = o.sol(0.0)
    P5, P10 = i.sol(np.log(5.0))[0], i.sol(np.log(10.0))[0]
    power = slope(1e-6) + 1e-6
    return dict(w=w, inv=integral(1, a*a, -1)/norm, mean=integral(1, a*a, 1)/norm,
                r2=integral(1, a*a, 2)/norm, small=integral(0, a*a, 0)/norm,
                p2=integral(0, 4, 0)/norm, peak=brentq(slope, 0.2, 1.9, xtol=1e-13),
                power=power, QP=a*u1[1]/u1[0],
                decay=(np.log(P5/P10) + power*np.log(2.0))/5.0,
                nodeless=all((u[0] > 0).all() for t, u in parts))

nr = solve_state(0.0)          # alpha -> 0 is the Schroedinger problem
assert abs(nr['w'] + 0.5) < 1e-8 and abs(nr['mean'] - 1.5) < 1e-7
assert abs(nr['peak'] - 1) < 1e-7 and abs(nr['inv'] - 1) < 1e-7
assert abs(nr['r2'] - 3) < 1e-7
assert abs(nr['p2'] - 1) < 1e-7     # <p^2> = (Z hbar/a0)^2, rms speed Z alpha c

states = {}
for Z in (1, 10, 40, 80, 100):
    a = Z*alpha
    g = np.sqrt(1 - a*a)
    st = states[Z] = solve_state(a)
    assert st['nodeless']
    assert abs(st['w'] - (g - 1)/a**2) < 1e-8
    assert abs(st['mean'] - (2*g + 1)/2) < 1e-7
    assert abs(st['inv'] - 1/g) < 1e-7
    assert abs(st['r2'] - (2*g + 1)*(2*g + 2)/4) < 1e-7
    assert abs(st['peak'] - g) < 1e-7
    assert abs(st['mean'] - st['peak'] - 0.5) < 1e-7
    assert abs(st['small'] - (1 - g)/2) < 1e-7
    assert abs(st['QP'] - a/(1 + g)) < 1e-7
    assert abs(st['power'] - g) < 1e-5 and abs(st['decay'] - 1) < 1e-5
    assert nr['inv']/st['inv'] < st['mean']/nr['mean'] < np.sqrt(st['r2']/nr['r2']) < 1
    if Z >= 10:    # at Z = 1 the ratio of two 1e-5 numbers magnifies solver error
        ratio = (1 - st['mean']/nr['mean'])/(1 - st['peak']/nr['peak'])
        assert abs(ratio - 2/3) < 1e-4

# exactly one level between E = -0.95 mc^2 and a point just above the 1s level
scan = np.array([mismatch(w, a80, 0.0, 1e-8) for w in np.linspace(-1.95/a80**2, -0.3, 30)])
assert np.sum(scan[1:]*scan[:-1] < 0) == 1

# relativistic circular orbit with p r = hbar; location of a minimum is good to ~sqrt(eps)
g80 = np.sqrt(1 - a80**2)
orbit = minimize_scalar(lambda X: np.sqrt(1 + 1/X**2) - a80/X, bounds=(0.2, 10),
                        method='bounded', options={'xatol': 1e-12})
v_orbit = (1/orbit.x)/np.sqrt(1 + 1/orbit.x**2)
assert abs(orbit.x*a80 - g80) < 1e-6 and abs(v_orbit - a80) < 1e-6
assert abs(orbit.fun - g80) < 1e-10

ser_d = sp.series(1 - (2*gam + 1)/3, A, 0, 6).removeO()
ser_n = sp.series(1 - gam, A, 0, 6).removeO()
assert sp.expand(ser_d - A**2/3 - A**4/12) == 0
assert sp.expand(ser_n - A**2/2 - A**4/8) == 0
a10 = 10*alpha
assert abs(1 - states[10]['mean']/nr['mean'] - a10**2/3 - a10**4/12) < 1e-7

Rnuc = 7.0e-15
fin = solve_state(a80, Z0*Rnuc/a0)
st = states[80]
shift = fin['mean']/st['mean'] - 1
assert fin['nodeless'] and 0 < shift < 0.01

L = a0/Z0*1e12
fac = (2*g80 + 1)/3
rms_fac = np.sqrt((2*g80 + 1)*(2*g80 + 2)/12)
print(f"alpha = {alpha:.9f}, a0 = {a0*1e12:.5f} pm, mc^2 = {mc2:.6e} J")
print(f"Z = {Z0}, Z alpha = {a80:.6f}, (Z alpha)^2 = {a80**2:.6f}")
print(f"gamma = {g80:.6f}, 1/gamma = {1/g80:.6f}, 2 gamma+1 = {2*g80+1:.6f}")
print(f"speed Z alpha c = {a80*C.c:.5e} m/s")
print(f"a0/Z = {L:.6f} pm, a0/(2Z) = {L/2:.6f} pm")
print(f"B/A = Q/P = {a80/(1+g80):.6f} (shooting {st['QP']:.6f})")
print(f"small-component weight = {(1-g80)/2:.6f} (shooting {st['small']:.6f})")
print(f"E/mc^2 shooting = {1+st['w']*a80**2:.6f}, orbit = {orbit.fun:.6f}")
print(f"binding Dirac = {(1-g80)*mc2:.5e} J = {(1-g80)*mc2/C.e/1e3:.3f} keV")
print(f"binding Schroedinger = {a80**2/2*mc2:.5e} J")
print(f"shooting: power at origin = {st['power']:.6f}, decay*a0/Z = {st['decay']:.6f}")
print(f"<r> Schroedinger = {1.5*L:.6f} pm = {1.5/Z0:.6f} a0")
print(f"<r> Dirac formula = {1.5*fac*L:.6f} pm = {1.5*fac/Z0:.6f} a0")
print(f"<r> Dirac shooting = {st['mean']*L:.6f} pm")
print(f"<r> naive = {1.5*g80*L:.6f} pm = {1.5*g80/Z0:.6f} a0")
print(f"naive <r> below Dirac <r> by {100*(1-g80/fac):.3f} %")
print(f"factor Dirac = {fac:.6f}, contraction = {100*(1-fac):.3f} %")
print(f"factor naive = {g80:.6f}, contraction = {100*(1-g80):.3f} %")
print(f"contraction ratio (shooting mean / orbit) = "
      f"{(1-st['mean']/nr['mean'])/(1-orbit.x*a80):.6f}")
print(f"series terms Dirac: {100*a80**2/3:.3f} % + {100*a80**4/12:.3f} %")
print(f"series terms naive: {100*a80**2/2:.3f} % + {100*a80**4/8:.3f} %")
print(f"peak radius formula = {g80*L:.6f} pm, shooting = {st['peak']*L:.6f} pm")
print(f"orbit radius = {orbit.x*a80*L:.6f} pm, orbit v/c = {v_orbit:.6f}")
print(f"1/<1/r> shooting = {L/st['inv']:.6f} pm")
print(f"<r> - peak, shooting = {(st['mean']-st['peak'])*L:.6f} pm")
print(f"rms radius Schroedinger = {np.sqrt(3)*L:.6f} pm")
print(f"rms radius Dirac = {np.sqrt(3)*rms_fac*L:.6f} pm, shooting {np.sqrt(st['r2'])*L:.6f} pm")
print(f"rms factor = {rms_fac:.6f}, contraction = {100*(1-rms_fac):.3f} %")
print(f"sphere nucleus R = {Rnuc*1e12:.3f} pm: <r> = {fin['mean']*L:.6f} pm")
print(f"  change vs point = {100*shift:+.3f} %, contraction = {100*(1-fin['mean']/1.5):.3f} %")
print("trend: Z, gamma, contraction of <r> by shooting (%), naive (%)")
for Z, sz in states.items():
    g = np.sqrt(1 - (Z*alpha)**2)
    print(f"  {Z:3d}  {g:.6f}  {100*(1-sz['mean']/nr['mean']):.4f}  {100*(1-g):.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
alpha = 0.007297353, a0 = 52.91772 pm, mc^2 = 8.187106e-14 J
Z = 80, Z alpha = 0.583788, (Z alpha)^2 = 0.340809
gamma = 0.811906, 1/gamma = 1.231670, 2 gamma+1 = 2.623812
speed Z alpha c = 1.75015e+08 m/s
a0/Z = 0.661472 pm, a0/(2Z) = 0.330736 pm
B/A = Q/P = 0.322196 (shooting 0.322196)
small-component weight = 0.094047 (shooting 0.094047)
E/mc^2 shooting = 0.811906, orbit = 0.811906
binding Dirac = 1.53995e-14 J = 96.116 keV
binding Schroedinger = 1.39512e-14 J
shooting: power at origin = 0.811906, decay*a0/Z = 1.000000
<r> Schroedinger = 0.992207 pm = 0.018750 a0
<r> Dirac formula = 0.867788 pm = 0.016399 a0
<r> Dirac shooting = 0.867788 pm
<r> naive = 0.805579 pm = 0.015223 a0
naive <r> below Dirac <r> by 7.169 %
factor Dirac = 0.874604, contraction = 12.540 %
factor naive = 0.811906, contraction = 18.809 %
contraction ratio (shooting mean / orbit) = 0.666667
series terms Dirac: 11.360 % + 0.968 %
series terms naive: 17.040 % + 1.452 %
peak radius formula = 0.537053 pm, shooting = 0.537053 pm
orbit radius = 0.537053 pm, orbit v/c = 0.583788
1/<1/r> shooting = 0.537053 pm
<r> - peak, shooting = 0.330736 pm
rms radius Schroedinger = 1.145702 pm
rms radius Dirac = 1.019836 pm, shooting 1.019836 pm
rms factor = 0.890140, contraction = 10.986 %
sphere nucleus R = 0.007 pm: <r> = 0.868367 pm
  change vs point = +0.067 %, contraction = 12.481 %
trend: Z, gamma, contraction of <r> by shooting (%), naive (%)
    1  0.999973  0.0018  0.0027
   10  0.997334  0.1777  0.2666
   40  0.956451  2.9033  4.3549
   80  0.811906  12.5396  18.8094
  100  0.683730  21.0847  31.6270
ALL CHECKS PASSED
```
